# Four-Photon Decay of Parapositronium at Lowest Order: test program

```python
"""Parapositronium -> 4 photons at lowest order.
Result under test: Gamma(4 photons)/Gamma(2 photons) = C (alpha/pi)^2 ~ 1.48e-6,
with the sum of 24 diagrams reduced to three pairings of the photons:
  A4 = 2i sum N/D,  D = E E' + K^2,
  N = E' S P' + E S' P + K.(V x V')/2 + P V'.K'/2 + P' V.K/2
E, K: energy and momentum of one photon pair (units mc^2, mc); primes: other pair.
S = ea.eb, P = (na-nb).(ea x eb), V = (na+nb)S - ea(na.eb) - eb(nb.ea),
n: photon directions, e: real transverse polarization vectors.
Amplitudes are traces of the lower-left 2x2 block of the Dirac string,
with the coupling sqrt(4 pi) e of each vertex taken out.
"""
from itertools import permutations, product
from math import factorial, pi
import numpy as np
from scipy import constants as sc
from scipy.stats import qmc

rng = np.random.default_rng(12)
alpha = sc.fine_structure
rate_unit = sc.m_e * sc.c**2 / sc.hbar

# ---------- Dirac matrices and explicit diagrams ----------
sigma = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
zero2, one2 = np.zeros((2, 2)), np.eye(2)
gamma = np.array([np.block([[one2, zero2], [zero2, -one2]])]
                 + [np.block([[zero2, s], [-s, zero2]]) for s in sigma])
metric = np.array([1.0, -1.0, -1.0, -1.0])


def slash(v):
    return np.einsum('...m,mij->...ij', v * metric, gamma)


def diagrams(k, eps):
    """Lower-left blocks, one per photon order; k, eps: (points, photons, 4)."""
    es = slash(eps)
    blocks = []
    for order in permutations(range(k.shape[1])):
        q = np.array([1.0, 0, 0, 0]) + np.zeros((len(k), 4))
        string = es[:, order[0]]
        for before, after in zip(order, order[1:]):
            q = q - k[:, before]
            den = (q * q * metric).sum(-1) - 1
            prop = (slash(q) + np.eye(4)) / den[:, None, None]
            string = es[:, after] @ prop @ string
        blocks.append(string[:, 2:, :2])
    return np.array(blocks)


def directions(k):
    return k[..., 1:] / np.linalg.norm(k[..., 1:], axis=-1, keepdims=True)


def polarizations(k):
    n = directions(k)
    e1 = np.cross(n, np.array([0.31, 0.52, 0.79]))
    e1 /= np.linalg.norm(e1, axis=-1, keepdims=True)
    return np.stack([e1, np.cross(n, e1)], axis=-2)


def four_vector(e):
    return np.concatenate([np.zeros(e.shape[:-1] + (1,)), e], axis=-1)


def explicit_blocks(k, e):
    """Sum of all diagrams for each polarization choice: (points, 2^n, 2, 2)."""
    count = k.shape[1]
    result = []
    for choice in product((0, 1), repeat=count):
        eps = np.stack([e[:, i, c] for i, c in enumerate(choice)], axis=1)
        result.append(diagrams(k, four_vector(eps)).sum(0))
    return np.stack(result, axis=1)


def singlet(blocks):
    return np.trace(blocks, axis1=-2, axis2=-1)


def triplet(blocks):
    return np.einsum('kij,...ji->...k', sigma, blocks)


# ---------- reduced three-pairing amplitude ----------
def pair_block(n, e, i, j):
    ea, eb = e[:, i, :, None, :], e[:, j, None, :, :]
    na, nb = n[:, i, None, None, :], n[:, j, None, None, :]
    S = (ea * eb).sum(-1)
    P = ((na - nb) * np.cross(ea, eb)).sum(-1)
    V = ((na + nb) * S[..., None] - ea * (na * eb).sum(-1)[..., None]
         - eb * (nb * ea).sum(-1)[..., None])
    return S, P, V


def reduced_amplitude(k, e):
    n, size = directions(k), len(k)
    total, numerators, denominators = 0, [], []
    for i, j, l, m in ((0, 1, 2, 3), (0, 2, 1, 3), (0, 3, 1, 2)):
        pair = k[:, i] + k[:, j]
        E, K = pair[:, 0, None, None], pair[:, None, None, 1:]
        S, P, V = pair_block(n, e, i, j)
        S2, P2, V2 = pair_block(n, e, l, m)
        first = ((2 - E) * S + 0.5 * (V * K).sum(-1))[..., None]
        third = 0.5 * (np.cross(K, V) - P[..., None] * K)
        left = np.concatenate([first, (E * P)[..., None], third], -1)
        right = np.concatenate([P2[..., None], S2[..., None], V2], -1)
        num = left.reshape(size, 4, 5) @ right.reshape(size, 4, 5).transpose(0, 2, 1)
        num = num.reshape(size, 2, 2, 2, 2)
        num = num.transpose(0, *(1 + np.argsort([i, j, l, m])))
        den = pair[:, 0] * (2 - pair[:, 0]) + (pair[:, 1:]**2).sum(-1)
        total = total + num / den[:, None, None, None, None]
        numerators.append(num)
        denominators.append(den)
    return 2j * total, np.array(numerators), np.array(denominators)


def summed_square(amplitude):
    return (np.abs(amplitude)**2).reshape(len(amplitude), -1).sum(-1)


# ---------- two phase-space generators, total energy 2 ----------
def uniform_photons(size, count):
    """Photons distributed uniformly in invariant phase space."""
    cosine = rng.uniform(-1, 1, (size, count))
    phi = rng.uniform(0, 2 * pi, (size, count))
    energy = rng.gamma(2.0, 1.0, (size, count))
    sine = np.sqrt(1 - cosine**2)
    vec = energy[..., None] * np.stack(
        [sine * np.cos(phi), sine * np.sin(phi), cosine], -1)
    E, Q = energy.sum(1), vec.sum(1)
    mass = np.sqrt(E**2 - (Q**2).sum(-1))
    boost, g = -Q / mass[:, None], E / mass
    along = (vec * boost[:, None]).sum(-1)
    new_energy = g[:, None] * energy + along
    factor = energy + along / (1 + g)[:, None]
    new_vec = vec + boost[:, None] * factor[..., None]
    k = np.concatenate([new_energy[..., None], new_vec], -1)
    return k * (2 / mass)[:, None, None]


def volume(count):
    """Invariant phase-space volume of massless particles, total energy 2."""
    return ((2 * pi)**(4 - 3 * count) * (pi / 2)**(count - 1)
            * 4.0**(count - 2) / (factorial(count - 1) * factorial(count - 2)))


def photons_from_pairs(u):
    """Five numbers in (0,1) -> photons and weight, lighter pair first."""
    delta = 2 * u[:, 0]
    b = 2 - delta
    a_max = np.minimum(delta, b)
    a = u[:, 1] * a_max
    c1, c3, phi = 2 * u[:, 2] - 1, 2 * u[:, 3] - 1, 2 * pi * u[:, 4]
    K = np.sqrt((delta - a) * (4 - delta + a) * (4 - delta - a) * (delta + a)) / 4
    E = (a**2 + delta * (4 - delta)) / 4
    E2 = 2 - E
    t1, t3 = a / 2 * np.sqrt(1 - c1**2), b / 2 * np.sqrt(1 - c3**2)
    x3, y3, zero = t3 * np.cos(phi), t3 * np.sin(phi), 0 * a
    k = np.stack([
        np.stack([(E + K * c1) / 2, t1, zero, (K + E * c1) / 2], -1),
        np.stack([(E - K * c1) / 2, -t1, zero, (K - E * c1) / 2], -1),
        np.stack([(E2 + K * c3) / 2, x3, y3, -(K + E2 * c3) / 2], -1),
        np.stack([(E2 - K * c3) / 2, -x3, -y3, -(K - E2 * c3) / 2], -1)], 1)
    return k, K * 4 * a * b * 2 * a_max


# ---------- two-photon decay ----------
k2 = np.array([[[1.0, 0, 0, 1], [1.0, 0, 0, -1]]])
blocks2 = explicit_blocks(k2, polarizations(k2))
sum2 = summed_square(singlet(blocks2))[0]
psi0_squared = (alpha / 2)**3 / pi
gamma2 = psi0_squared / 2 * volume(2) * (4 * pi * alpha)**2 * sum2 / 2
assert abs(gamma2 / (alpha**5 / 2) - 1) < 1e-12

# ---------- pointwise tests of the four-photon amplitude ----------
k4 = uniform_photons(40, 4)
assert np.allclose(k4.sum(1), [2, 0, 0, 0], atol=1e-12)
e4 = polarizations(k4)
blocks4 = explicit_blocks(k4, e4)
explicit4 = singlet(blocks4).reshape(-1, 2, 2, 2, 2)
reduced4 = reduced_amplitude(k4, e4)[0]
scale4 = np.abs(explicit4).max()
formula_error = np.abs(explicit4 - reduced4).max() / scale4
assert formula_error < 1e-9

eps4 = four_vector(e4[:, :, 0])
single = singlet(diagrams(k4, eps4))
orders = list(permutations(range(4)))
reverse = [orders.index(o[::-1]) for o in orders]
assert np.allclose(single, single[reverse], atol=1e-9 * np.abs(single).max())
eps4[:, 0] = k4[:, 0]
gauge = singlet(diagrams(k4, eps4))
gauge_error = np.abs(gauge.sum(0)).max() / np.abs(gauge).max()
assert gauge_error < 1e-10

# charge-conjugation selection rules
k3 = uniform_photons(8000, 3)
blocks3 = explicit_blocks(k3, polarizations(k3))
assert np.abs(triplet(blocks2)).max() < 1e-12
assert np.abs(triplet(blocks4)).max() < 1e-9 * scale4
assert np.abs(singlet(blocks3)).max() < 1e-9 * np.abs(triplet(blocks3)).max()

# orthopositronium three-photon rate: checks normalization and generator
square3 = summed_square(triplet(blocks3)) / 3
ortho_factor = (4 * pi * alpha * volume(3) / 6) / (volume(2) * sum2 / 2)
ortho = ortho_factor * square3.mean()
ortho_err = ortho_factor * square3.std() / np.sqrt(len(square3))
ortho_closed = 4 * (pi**2 - 9) * alpha / (9 * pi)
assert ortho_err < 0.01 * ortho and abs(ortho - ortho_closed) < 5 * ortho_err

# a whole pair becoming soft
soft_k, _ = photons_from_pairs(np.array([[5e-5, 0.6, 0.7, 0.35, 0.2]]))
soft_E = soft_k[0, :2, 0].sum()
soft_n = directions(soft_k)[0]
soft_cos = soft_n[0] @ soft_n[1]
soft_sum = summed_square(singlet(explicit_blocks(soft_k, polarizations(soft_k))))[0]
soft_ratio = soft_sum * soft_E**2 / (32 * (1 + soft_cos**2))
assert abs(soft_ratio - 1) < 0.01

# ---------- hand example: photons along +x, -x, +y, -y ----------
n_ex = np.array([[1.0, 0, 0], [-1, 0, 0], [0, 1, 0], [0, -1, 0]])
pol_ex = np.array([[0.0, 1, 0], [0, 0, 1], [0, 0, 1], [0, 0, 1]])
k_ex = np.concatenate([np.full((4, 1), 0.5), 0.5 * n_ex], 1)[None]
e_ex = np.stack([pol_ex, np.cross(n_ex, pol_ex)], 1)[None]
amp_ex, num_ex, den_ex = reduced_amplitude(k_ex, e_ex)
explicit_ex = singlet(diagrams(k_ex, four_vector(pol_ex[None]))).sum()
assert abs(explicit_ex - 8j) < 1e-10

# ---------- the phase-space integral ----------
measure = 1 / ((8 * pi)**3 * (2 * pi)**2)
integrals, volumes, largest, average = [], [], 0.0, 0.0
replicas, log_points = 16, 13
for replica in range(replicas):
    u = qmc.Sobol(5, scramble=True, seed=100 + replica).random_base2(log_points)
    k, weight = photons_from_pairs(u)
    amp, _, den = reduced_amplitude(k, polarizations(k))
    share = den[0]**-2 / (den**-2).sum(0)
    integrand = 6 * summed_square(amp) * share * weight
    integrals.append(measure * integrand.mean())
    volumes.append(measure * 2 * weight.mean())
    largest = max(largest, integrand.max())
    average += integrand.mean() / replicas
integral4 = np.mean(integrals)
integral4_err = np.std(integrals, ddof=1) / np.sqrt(replicas)
volume4 = np.mean(volumes)
assert abs(volume4 / volume(4) - 1) < 1e-3

# the same integral with the uniform generator; soft pairs make the variance of
# its integrand diverge logarithmically, so the error estimate is only indicative
squares = []
for _ in range(10):
    k = uniform_photons(10000, 4)
    squares.append(summed_square(reduced_amplitude(k, polarizations(k))[0]))
squares = np.concatenate(squares)
check4 = volume(4) * squares.mean()
check4_err = volume(4) * squares.std() / np.sqrt(len(squares))
assert check4_err < 0.01 * check4
assert abs(check4 - integral4) < 5 * np.hypot(check4_err, integral4_err)

to_ratio = (4 * pi * alpha)**2 / 24 / (volume(2) * sum2 / 2)
branching, branching_err = to_ratio * integral4, to_ratio * integral4_err
C, C_err = (x / (alpha / pi)**2 for x in (branching, branching_err))
C_check, C_check_err = (to_ratio * x / (alpha / pi)**2 for x in (check4, check4_err))
assert branching_err < 1e-3 * branching
assert abs(branching - 1.48e-6) < 0.005e-6

print(f"fine-structure constant alpha = {alpha:.9f}")
print(f"(alpha/pi)^2 = {(alpha / pi)**2:.6e}")
print(f"mc^2/hbar = {rate_unit:.6e} 1/s")
print(f"two photons: polarization sum of |A2|^2 = {sum2:.6f}")
print(f"two-photon rate = {gamma2 * rate_unit:.5e} 1/s")
print(f"reduced formula vs 24 diagrams, largest relative gap = {formula_error:.1e}")
print(f"gauge test: sum of 24 / largest diagram = {gauge_error:.1e}")
print(f"ortho 3-photon / para 2-photon, computed = {ortho:.4e} +- {ortho_err:.1e}")
print(f"ortho 3-photon / para 2-photon, closed form = {ortho_closed:.4e}")
print(f"soft pair: energy = {soft_E:.3e} mc^2, sum / soft law = {soft_ratio:.5f}")
print("example, photons +x,-x,+y,-y, polarizations y,z,z,z:")
for label, num, den in zip(("+x-x|+y-y", "+x+y|-x-y", "+x-y|-x+y"), num_ex, den_ex):
    N, D = num[0, 0, 0, 0, 0], den[0]
    print(f"  pairing {label}: N = {N:.4f}, D = {D:.4f}, N/D = {N / D:.4f}")
print(f"  A4 from pairings: imaginary part = {amp_ex[0, 0, 0, 0, 0].imag:.6f}")
print(f"  A4 from 24 diagrams: imaginary part = {explicit_ex.imag:.6f}")
print(f"Sobol points = {replicas} x {2**log_points}")
print(f"phase-space volume, sampled = {volume4:.6e}, closed form = {volume(4):.6e}")
print(f"largest / mean integrand = {largest / average:.2f}")
print(f"mean polarization sum of |A4|^2 = {integral4 / volume(4):.3f}")
print(f"integral of the sum over phase space = {integral4:.6e}")
print(f"C = {C:.5f} +- {C_err:.5f}")
print(f"C from uniform generator (error only indicative) = {C_check:.4f} +- {C_check_err:.4f}")
print(f"branching ratio = {branching:.4e} +- {branching_err:.1e}")
print(f"four-photon rate = {branching * gamma2 * rate_unit:.4e} 1/s")
print("all tests passed")
```

Output:

```
fine-structure constant alpha = 0.007297353
(alpha/pi)^2 = 5.395490e-06
mc^2/hbar = 7.763441e+20 1/s
two photons: polarization sum of |A2|^2 = 8.000000
two-photon rate = 8.03250e+09 1/s
reduced formula vs 24 diagrams, largest relative gap = 1.4e-15
gauge test: sum of 24 / largest diagram = 3.4e-15
ortho 3-photon / para 2-photon, computed = 8.9630e-04 +- 5.5e-07
ortho 3-photon / para 2-photon, closed form = 8.9775e-04
soft pair: energy = 1.000e-04 mc^2, sum / soft law = 1.00001
example, photons +x,-x,+y,-y, polarizations y,z,z,z:
  pairing +x-x|+y-y: N = 2.0000, D = 1.0000, N/D = 2.0000
  pairing +x+y|-x-y: N = 1.5000, D = 1.5000, N/D = 1.0000
  pairing +x-y|-x+y: N = 1.5000, D = 1.5000, N/D = 1.0000
  A4 from pairings: imaginary part = 8.000000
  A4 from 24 diagrams: imaginary part = 8.000000
Sobol points = 16 x 8192
phase-space volume, sampled = 2.127468e-06, closed form = 2.127450e-06
largest / mean integrand = 6.33
mean polarization sum of |A4|^2 = 315.949
integral of the sum over phase space = 6.721662e-04
C = 0.27426 +- 0.00005
C from uniform generator (error only indicative) = 0.2751 +- 0.0007
branching ratio = 1.4798e-06 +- 2.9e-10
four-photon rate = 1.1886e+04 1/s
all tests passed
```
